# Green-Kubo diffusion from mean-square displacement, and when it converges: a program that tests the result

```python
"""Green-Kubo diffusion from the mean-square displacement (MSD).
Result under test, for stationary velocities in d dimensions:
    d MSD/dt = 2 * integral_0^t C(s) ds,  C(s) = <v(0).v(s)>,
    D = (1/d) * integral_0^infinity C(s) ds, if that integral converges.
Cage model, per component: dv/dt = s, ds/dt = -K0 v - s/tau + white noise.
K0 = squared cage frequency, tau = memory time, c0 = kT/m.
Working units: angstrom, ps, eV, K. Tests with reduced units say so.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, dblquad, cumulative_trapezoid
from scipy.linalg import expm
from scipy.special import erfc

# ---------- inputs: round model values, rough regime of molten GeTe ----------
temperature = 1000.0        # K
mass_u = 100.0              # atomic mass units
cage_energy = 0.010         # eV
tau = 0.08                  # ps
pulse_ps = 1.0e4            # ps
viscosity = 1.5e-3          # Pa s
density = 5500.0            # kg/m^3
box = 20.0                  # angstrom
cutoff = 1.0                # ps
activation = 0.3            # eV
cool_temperature = 700.0    # K

kT_joule = const.k * temperature
kT_ev = kT_joule / const.e
c0 = kT_joule / (mass_u * const.atomic_mass) * 1e-4   # angstrom^2/ps^2
omega = cage_energy * const.e / const.hbar * 1e-12    # rad/ps
K0 = omega**2
gamma = 1 / tau
ring = np.sqrt(K0 - gamma**2 / 4)


def vacf(t):
    """Closed-form velocity correlation of one component."""
    return c0 * np.exp(-gamma * t / 2) * (
        np.cos(ring * t) + gamma / (2 * ring) * np.sin(ring * t))


D = c0 / (K0 * tau)

# ---------- cage model: correlation from the matrix exponential ----------
drift = np.array([[0, 1, 0], [0, 0, 1], [0, -K0, -gamma]], float)
for t in (0.03, 0.1, 0.25, 0.6):
    assert abs(c0 * expm(drift * t)[1, 1] - vacf(t)) < 1e-9 * c0

# ---------- MSD from the covariance equation, not from C(t) ----------
noise = np.diag([0, 0, 2 * gamma * K0 * c0])
time = np.linspace(0, 3, 3001)


def msd_from_covariance(start):
    def rate(_, y):
        cov = y.reshape(3, 3)
        return (drift @ cov + cov @ drift.T + noise).ravel()
    sol = solve_ivp(rate, (0, time[-1]), start.ravel(), method="DOP853",
                    t_eval=time, rtol=1e-11, atol=1e-12)
    assert sol.success
    return 3 * sol.y[0]


msd = msd_from_covariance(np.diag([0, c0, K0 * c0]))
msd_cold = msd_from_covariance(np.zeros((3, 3)))
D_slope = np.gradient(msd, time) / 6
D_slope_cold = np.gradient(msd_cold, time) / 6
D_running = cumulative_trapezoid(vacf(time), time, initial=0)
# tolerance covers the second-order finite-difference error
assert np.max(np.abs(D_slope - D_running)[1:-1]) < 1e-3 * D
assert abs(D_slope[-2] / D - 1) < 1e-4
assert abs(quad(vacf, 0, 4, limit=200)[0] / D - 1) < 1e-7
# without a stationary start the early slope differs, the late one agrees
i_early = 50
assert D_slope_cold[i_early] < 0.5 * D_running[i_early]
assert abs(D_slope_cold[-2] / D - 1) < 1e-4

# intercept of the late straight line
intercept = -6 * quad(lambda s: s * vacf(s), 0, 4, limit=200)[0]
intercept_formula = 6 * c0 * (1 / K0 - gamma**2 / K0**2)
assert abs(intercept - intercept_formula) < 1e-7
assert abs(msd[-1] - 6 * D * time[-1] - intercept) < 1e-6

# continuity bound that makes decay of C necessary
for h in (0.01, 0.05, 0.2):
    jump = np.max(np.abs(vacf(time + h) - vacf(time)))
    assert jump**2 <= 2 * c0 * (c0 - vacf(h)) * (1 + 1e-12)

# ---------- nonlinear motion over barriers, reduced units m = kT = 1 ----------
# potential cos(x), friction 0.5; start drawn from the Boltzmann distribution
rng = np.random.default_rng(12345)
walkers, steps, dt, friction = 80000, 300, 0.02, 0.5
trial = rng.uniform(0, 2 * np.pi, 4 * walkers)
keep = rng.random(trial.size) < np.exp(-np.cos(trial) - 1)
x = trial[keep][:walkers].copy()
assert x.size == walkers
x_start = x.copy()
v = rng.standard_normal(walkers)
v_start = v.copy()
t_end = steps * dt
weighted = 0.5 * dt * t_end * v
damp = np.exp(-friction * dt)
kick = np.sqrt(1 - damp**2)
force = np.sin(x)
for n in range(1, steps + 1):
    v += 0.5 * dt * force
    x += 0.5 * dt * v
    v = damp * v + kick * rng.standard_normal(walkers)
    x += 0.5 * dt * v
    force = np.sin(x)
    v += 0.5 * dt * force
    weighted += dt * (t_end - n * dt) * v     # last weight is zero
square = (x - x_start)**2
from_velocity = 2 * v_start * weighted
difference = square - from_velocity
error = difference.std() / np.sqrt(walkers)
assert error < 0.03 * square.mean()
assert abs(difference.mean()) < 4.5 * error

# ---------- algebraic decay C = (1+t)^(-a), reduced units ----------
msd_laws = {
    1.5: lambda t: 4 * t - 8 * (np.sqrt(1 + t) - 1),
    1.0: lambda t: 2 * ((1 + t) * np.log(1 + t) - t),
    0.5: lambda t: 4 * (2 / 3 * ((1 + t)**1.5 - 1) - t),
}
tail_integrals = {}
for a, law in msd_laws.items():
    t = 200.0
    double = 2 * dblquad(lambda s2, s1: (1 + s1 - s2)**(-a),
                         0, t, 0, lambda s1: s1)[0]
    assert abs(double / law(t) - 1) < 1e-6
    tail_integrals[a] = [quad(lambda s: (1 + s)**(-a), 0, end, limit=200)[0]
                         for end in (1e2, 1e4)]
assert abs(tail_integrals[1.5][1] - 2) < 0.03
assert tail_integrals[1.0][1] > 1.9 * tail_integrals[1.0][0]
assert tail_integrals[0.5][1] > 9 * tail_integrals[0.5][0]

# ---------- undamped oscillator: average over thermal starting points ----------
nodes, weights = np.polynomial.hermite_e.hermegauss(8)
weights = weights / weights.sum()


def oscillator_msd(t):
    x0 = np.sqrt(c0) / omega * nodes[:, None]
    v0 = np.sqrt(c0) * nodes[None, :]
    shift = x0 * (np.cos(omega * t) - 1) + v0 * np.sin(omega * t) / omega
    return weights @ shift**2 @ weights


period = 2 * np.pi / omega
false_D = c0 / omega
h = 1e-4 * period
for phase, sign in ((0.25, 1), (0.75, -1)):
    t = (100 + phase) * period
    slope = (oscillator_msd(t + h) - oscillator_msd(t - h)) / (4 * h)
    assert abs(slope - sign * false_D) < 1e-5 * false_D
    integral = quad(lambda s: c0, 0, t, weight="cos", wvar=omega)[0]
    assert abs(integral - slope) < 1e-5 * false_D
    assert oscillator_msd(t) / (2 * t) < 0.01 * false_D

# ---------- neglected effects ----------
nu = viscosity / density
to_A2ps = 1e8               # m^2/s to angstrom^2/ps
gauss = quad(lambda k: k**2 * np.exp(-k**2) / (2 * np.pi**2), 0, np.inf)[0]
assert abs(gauss - (4 * np.pi)**-1.5) < 1e-10
projection = quad(lambda u: (1 - u**2) / 2, -1, 1)[0]
assert abs(projection - 2 / 3) < 1e-12


def tail_vacf(t_seconds):
    return 2 * kT_joule / density * (4 * np.pi * nu * t_seconds)**-1.5


t_cut = cutoff * 1e-12
tail_D = 2 * t_cut * tail_vacf(t_cut) / 3 * to_A2ps
numeric_tail = quad(lambda y: t_cut * tail_vacf(t_cut / y**2) * 2 / y**3,
                    0, 1)[0] / 3 * to_A2ps
assert abs(tail_D / numeric_tail - 1) < 1e-8

# box constant: momentum spreading in open space minus that in a unit box
modes = np.arange(1, 41)


def box_gap(s):
    theta = 1 + 2 * np.exp(-4 * np.pi**2 * modes**2 * s).sum()
    return (4 * np.pi * s)**-1.5 - (theta**3 - 1)


s_low, s_high = 2e-3, 2.0   # the gap equals 1 below s_low
xi = 4 * np.pi * (s_low + quad(box_gap, s_low, s_high, limit=200)[0]
                  + 2 * s_high**-0.5 * (4 * np.pi)**-1.5)
# same constant from the Ewald potential of a cubic lattice
grid = np.arange(-5, 6)
r2 = sum(np.meshgrid(grid**2, grid**2, grid**2)).ravel()
r2 = r2[r2 > 0].astype(float)
alpha = 2.0
ewald = (np.sum(erfc(alpha * np.sqrt(r2)) / np.sqrt(r2))
         + np.sum(np.exp(-np.pi**2 * r2 / alpha**2) / (np.pi * r2))
         - np.pi / alpha**2 - 2 * alpha / np.sqrt(np.pi))
assert abs(xi + ewald) < 1e-5
box_D = xi * kT_joule / (6 * np.pi * viscosity * box * 1e-10) * to_A2ps

half = cage_energy / (2 * kT_ev)
quantum_excess = half / np.tanh(half) - 1
cool_factor = np.exp(-activation * const.e / const.k
                     * (1 / cool_temperature - 1 / temperature))

# ---------- output ----------
length = np.sqrt(6 * D * pulse_ps + intercept)
i_peak = int(np.argmax(D_running))
i_min = int(np.argmin(vacf(time)))
print(f"temperature = {temperature:.0f} K")
print(f"atomic mass = {mass_u:.0f} u")
print(f"cage quantum = {cage_energy:.3f} eV")
print(f"memory time = {tau:.2f} ps")
print(f"thermal energy kT = {kT_ev:.4f} eV")
print(f"kT/m = {c0:.3f} angstrom^2/ps^2")
print(f"C(0) in three dimensions = {3*c0:.2f} angstrom^2/ps^2")
print(f"cage frequency = {omega:.2f} rad/ps")
print(f"K0 = {K0:.1f} ps^-2")
print(f"ringing frequency of C = {ring:.2f} rad/ps")
print(f"lowest C(t)/C(0) = {vacf(time[i_min])/c0:.3f}")
print(f"time of lowest C = {time[i_min]:.3f} ps")
print(f"peak running D = {D_running[i_peak]:.3f} angstrom^2/ps")
print(f"time of peak running D = {time[i_peak]:.3f} ps")
for t in (0.2, 0.5, 1.0):
    i = int(round(t * 1000))
    print(f"running D at {t:.1f} ps, integral = {D_running[i]:.4f} angstrom^2/ps")
    print(f"running D at {t:.1f} ps, MSD slope = {D_slope[i]:.4f} angstrom^2/ps")
print(f"D, converged = {D:.4f} angstrom^2/ps")
print(f"D, converted = {D*1e-4:.2e} cm^2/s")
print(f"MSD intercept = {intercept:.4f} angstrom^2")
print(f"MSD at 3 ps = {msd[-1]:.3f} angstrom^2")
print(f"early time for cold-start test = {time[i_early]:.2f} ps")
print(f"early slope/6, stationary = {D_slope[i_early]:.3f} angstrom^2/ps")
print(f"early slope/6, cold start = {D_slope_cold[i_early]:.3f} angstrom^2/ps")
print(f"pulse length = {pulse_ps/1000:.0f} ns")
print(f"rms displacement in pulse = {length:.0f} angstrom")
print(f"rms displacement, converted = {length/10:.1f} nm")
print(f"barrier test, walkers = {walkers}")
print(f"barrier test, time = {t_end:.1f} (reduced)")
print(f"barrier test, MSD from positions = {square.mean():.3f} (reduced)")
print(f"barrier test, MSD from C = {from_velocity.mean():.3f} (reduced)")
print(f"barrier test, error of difference = {error:.3f} (reduced)")
for a, (short, long) in tail_integrals.items():
    print(f"a={a}: integral to t/t0=100, 10000 = {short:.3f}, {long:.3f} (C0 t0)")
print(f"oscillator false running D = +/-{false_D:.3f} angstrom^2/ps")
print(f"viscosity, rough = {viscosity*1e3:.1f} mPa s")
print(f"density, rough = {density/1000:.1f} g/cm^3")
print(f"D/kinematic viscosity = {D/to_A2ps/nu:.4f} (no unit)")
print(f"tail part of D after {cutoff:.0f} ps = {tail_D:.3f} angstrom^2/ps")
print(f"tail part relative to D = {100*tail_D/D:.1f} %")
print(f"cubic-box constant xi = {xi:.4f} (no unit)")
print(f"box edge = {box:.0f} angstrom")
print(f"box deficit of D = {box_D:.3f} angstrom^2/ps")
print(f"box deficit relative to D = {100*box_D/D:.1f} %")
print(f"quantum excess of velocity variance = {100*quantum_excess:.2f} %")
print(f"activation energy, rough = {activation:.1f} eV")
print(f"D({cool_temperature:.0f} K)/D({temperature:.0f} K) = {cool_factor:.3f} (no unit)")
print("checks complete")
```

Output:

```
temperature = 1000 K
atomic mass = 100 u
cage quantum = 0.010 eV
memory time = 0.08 ps
thermal energy kT = 0.0862 eV
kT/m = 8.314 angstrom^2/ps^2
C(0) in three dimensions = 24.94 angstrom^2/ps^2
cage frequency = 15.19 rad/ps
K0 = 230.8 ps^-2
ringing frequency of C = 13.85 rad/ps
lowest C(t)/C(0) = -0.242
time of lowest C = 0.227 ps
peak running D = 0.673 angstrom^2/ps
time of peak running D = 0.144 ps
running D at 0.2 ps, integral = 0.6118 angstrom^2/ps
running D at 0.2 ps, MSD slope = 0.6118 angstrom^2/ps
running D at 0.5 ps, integral = 0.4448 angstrom^2/ps
running D at 0.5 ps, MSD slope = 0.4448 angstrom^2/ps
running D at 1.0 ps, integral = 0.4508 angstrom^2/ps
running D at 1.0 ps, MSD slope = 0.4508 angstrom^2/ps
D, converged = 0.4503 angstrom^2/ps
D, converted = 4.50e-05 cm^2/s
MSD intercept = 0.0698 angstrom^2
MSD at 3 ps = 8.175 angstrom^2
early time for cold-start test = 0.05 ps
early slope/6, stationary = 0.382 angstrom^2/ps
early slope/6, cold start = 0.023 angstrom^2/ps
pulse length = 10 ns
rms displacement in pulse = 164 angstrom
rms displacement, converted = 16.4 nm
barrier test, walkers = 80000
barrier test, time = 6.0 (reduced)
barrier test, MSD from positions = 9.080 (reduced)
barrier test, MSD from C = 9.069 (reduced)
barrier test, error of difference = 0.084 (reduced)
a=1.5: integral to t/t0=100, 10000 = 1.801, 1.980 (C0 t0)
a=1.0: integral to t/t0=100, 10000 = 4.615, 9.210 (C0 t0)
a=0.5: integral to t/t0=100, 10000 = 18.100, 198.010 (C0 t0)
oscillator false running D = +/-0.547 angstrom^2/ps
viscosity, rough = 1.5 mPa s
density, rough = 5.5 g/cm^3
D/kinematic viscosity = 0.0165 (no unit)
tail part of D after 1 ps = 0.053 angstrom^2/ps
tail part relative to D = 11.7 %
cubic-box constant xi = 2.8373 (no unit)
box edge = 20 angstrom
box deficit of D = 0.069 angstrom^2/ps
box deficit relative to D = 15.4 %
quantum excess of velocity variance = 0.11 %
activation energy, rough = 0.3 eV
D(700 K)/D(1000 K) = 0.225 (no unit)
checks complete
```
